\section*{Overlapping Space-Charge Layers and the Centre Potential of a Nanocrystalline Grain}

\section{The error made by assuming a bulk interior}

A polycrystal is often described as bulk grains separated by thin boundary layers. If the grains are made small and the description is kept, the defect density in their interior comes out wrong. In the LiF-like model treated below, with a Debye length of 46~nm and fixed wall charge, a grain 20~nm wide has 28 times the bulk density of lithium vacancies at its centre (12 times if the wall potential is fixed instead), and fluorine vacancies are depleted there by the same factor. The Debye length of real LiF at the same temperature is probably much shorter, as discussed near the end. No part of such a grain supplies the ``bulk'' element of an equivalent circuit or the bulk coefficient of a diffusion model.

The cause is charge neutrality. The mobile defects in a grain must compensate the charge on its boundaries. In a wide grain they do so near the walls. In a narrow one there is too little room, and the compensating charge extends through the centre. This is a gradual change: in the model below the centre differs from bulk at every finite width, but in a wide grain the difference is exponentially small.

\section{Model and meaning of the bulk value}

Consider a flat grain occupying $-h<x<h$, of width $d=2h$, with equal charge $\sigma>0$ per unit area on each face. It contains mobile defects of charge $+e$ and $-e$, with densities $n_+$ and $n_-$. The permittivity $\varepsilon$ is uniform, the defects are dilute, and each responds to the mean potential $\phi$. The boundaries create and annihilate defect pairs, which holds $n_+n_-=n_0^2$. The zero of $\phi$ is where $n_+=n_-=n_0$, the state of a large neutral crystal. This is the bulk value.

With $u=e\phi/kT$, Boltzmann equilibrium gives
\begin{equation}
n_-=n_0e^{u},\qquad n_+=n_0e^{-u}.
\end{equation}
The charge density is $\rho=e(n_+-n_-)=-2en_0\sinh u$. Poisson's equation, $\varepsilon\phi''=-\rho$, multiplied by $e/(\varepsilon kT)$, becomes
\begin{equation}
u''=\frac{\sinh u}{\lambda^2},\qquad
\lambda^2=\frac{\varepsilon kT}{2e^2n_0},
\label{pb}
\end{equation}
where $\lambda$ is the Debye length. The field of a positive wall points into the grain, so $\phi$ rises towards each wall. Gauss's law gives $\varepsilon\phi'(h)=\sigma$ and $\varepsilon\phi'(-h)=-\sigma$, or
\begin{equation}
\lambda u'(\pm h)=\pm s,\qquad s=\frac{e\sigma\lambda}{\varepsilon kT}.
\end{equation}

\section{Why the centre cannot be at the bulk value}

The solution is unique. If $u_1$ and $u_2$ were two solutions with the same wall charges, their difference $w$ would have $w'=0$ at both walls. Multiplying the difference of their equations by $w$ and integrating by parts gives
\begin{equation}
\int_{-h}^{h}\left[w'^2+\frac{w(\sinh u_1-\sinh u_2)}{\lambda^2}\right]dx=0 .
\end{equation}
Both terms are non-negative because $\sinh$ increases, so $w=0$. Reflecting $x$ leaves the problem unchanged. The unique solution is therefore even, and $u'(0)=0$.

Suppose that $u(0)=0$ as well. Equation~\eqref{pb} is a second-order equation with a smooth right-hand side, so value and slope at one point fix the whole solution. Zero value and zero slope give $u=0$ everywhere, which contradicts the charged walls. Physically, a centre at the bulk potential has no charge, and with no field either, nothing there can start the rise towards the walls.

Write $u_m=u(0)$ and $u_s=u(h)$. A negative $u_m$ would make $u''$ negative and send $u$ downwards away from the centre, with the wrong slope at the wall. Hence $u_m>0$, and $u$ rises steadily from $u_m$ to $u_s$.

Like charges are essential to this argument. If the walls carry $-\sigma$ and $+\sigma$, replacing $u(x)$ by $-u(-x)$ leaves the problem unchanged. The solution is odd and its centre is at zero for any width, however strongly the layers overlap. What remains at the centre is a field.

Neutrality gives the size of the effect. Integrating \eqref{pb} from $0$ to $h$ and using $u'(0)=0$,
\begin{equation}
\frac{s}{\lambda}=\frac{1}{\lambda^2}\int_0^h\sinh u\,dx
\quad\Longrightarrow\quad
\langle\sinh u\rangle=\frac{s\lambda}{h},
\label{neutral}
\end{equation}
where the brackets denote the average over the grain. At fixed wall charge, halving the width doubles the mean excess of negative defects. Since $\sinh u$ is smallest at the centre and largest at the wall,
\begin{equation}
u_m<\operatorname{arsinh}\frac{s\lambda}{h}<u_s .
\label{bound}
\end{equation}
The slope $u'$ grows from zero to $s/\lambda$, so $u_s-u_m<sh/\lambda$. As $h\to0$ the profile becomes flat and both potentials approach the middle expression.

\section{The centre potential at any width}

Multiply \eqref{pb} by $\lambda^2u'$ and integrate from the centre, where $u'=0$:
\begin{equation}
\tfrac12(\lambda u')^2=\cosh u-\cosh u_m .
\label{first}
\end{equation}
At the wall this gives $s^2=2(\cosh u_s-\cosh u_m)$. For $x>0$ the positive root applies, and separating variables gives
\begin{equation}
\frac{h}{\lambda}=\int_{u_m}^{u_s}\frac{du}{\sqrt{2(\cosh u-\cosh u_m)}} .
\end{equation}
Set $t=e^{-(u-u_m)/2}$. Then $du=-2\,dt/t$, $e^u=e^{u_m}/t^2$ and $e^{-u}=e^{-u_m}t^2$, so that
\begin{align}
2(\cosh u-\cosh u_m)
&=\frac{e^{u_m}}{t^2}+e^{-u_m}t^2-e^{u_m}-e^{-u_m}\nonumber\\
&=\frac{e^{u_m}}{t^2}(1-t^2)(1-k^2t^2),\qquad k=e^{-u_m}.
\end{align}
The factors of $t$ cancel. The limits run from $t=1$ at the centre to $t_s=e^{-(u_s-u_m)/2}$ at the wall, and the minus sign in $du$ reverses them:
\begin{align}
\frac{h}{\lambda}&=2e^{-u_m/2}\int_{t_s}^{1}\frac{dt}{\sqrt{(1-t^2)(1-k^2t^2)}}\nonumber\\
&=2e^{-u_m/2}\left[K(k)-F(\arcsin t_s,k)\right].
\label{width}
\end{align}
Here $F(\arcsin t,k)$ is the same integral taken from $0$ to $t$, and $K(k)$ is its value at $t=1$. For given $s$, the wall relation supplies $u_s$ for each trial $u_m$, and \eqref{width} is solved numerically for $u_m$.

Stopping the integral at a general $x$ gives $F(\arcsin t,k)=K(k)-z$, with $z=e^{u_m/2}x/(2\lambda)$. The inverse of $F$ is the Jacobi function $\operatorname{sn}$, and $\operatorname{sn}(K-z,k)$ is written $\operatorname{cd}(z,k)$. The profile is therefore
\begin{equation}
u(x)=u_m-2\ln\operatorname{cd}\!\left(\frac{e^{u_m/2}x}{2\lambda},k\right).
\end{equation}

\subsection{Wide grains: two weak tails}

For an isolated wall the far potential is zero, so $u_m=0$ in \eqref{first}. Since $\cosh u-1=2\sinh^2(u/2)$, the potential at distance $y$ from the wall obeys $\lambda\,du/dy=-2\sinh(u/2)$. At the wall this gives $s=2\sinh(u_\infty/2)$, where $u_\infty$ is the isolated wall potential. The derivative of $\ln\tanh(u/4)$ with respect to $u$ is $1/[2\sinh(u/2)]$, and therefore
\begin{equation}
\tanh\frac u4=\gamma e^{-y/\lambda},\qquad \gamma=\tanh\frac{u_\infty}{4}.
\end{equation}
Far from the wall, $u\simeq4\gamma e^{-y/\lambda}$. Near the centre of a wide grain $u$ is small, \eqref{pb} is linear, and $u=u_m\cosh(x/\lambda)$. Several Debye lengths from the centre this is $\tfrac12u_me^{x/\lambda}$. It must match $4\gamma e^{-(h-x)/\lambda}$, so to leading order
\begin{equation}
u_m\simeq8\gamma e^{-h/\lambda},\qquad
\frac h\lambda\simeq\ln\frac{8\gamma}{u_m}.
\label{tail}
\end{equation}
Each wall contributes half. Reducing the offset a thousandfold costs $\ln1000=6.908$ Debye lengths of half width, and reducing it to zero would need infinite width.

\subsection{Weak and strong wall charge}

If $u\ll1$ even at the wall, $u=u_m\cosh(x/\lambda)$ holds throughout, and the wall condition gives $u_m=s/\sinh(h/\lambda)$.

For unlimited wall charge, $u_s\to\infty$ and $t_s\to0$, which leaves $h/\lambda=2e^{-u_m/2}K(e^{-u_m})$. The right-hand side falls as $u_m$ rises, and $F>0$ for any finite charge, so the root is an upper bound on $u_m$ at that width. Beyond some point, added wall charge is compensated close to the wall and hardly affects the centre.

\section{How large: a LiF layer at 900 K}

Lithium vacancies have effective charge $-e$ and fluorine vacancies $+e$, which is the pair the model requires. Take relative permittivity 10, $n_0=10^{16}$~cm$^{-3}$ and $\sigma=0.05~\mu$C/cm$^2$ per face. With $kT/e=77.56$~mV,
\begin{align}
\lambda^2&=\frac{10(8.854\times10^{-12})(0.07756)}{2(1.602\times10^{-19})(10^{22})}~\mathrm{m^2}
=(46.3~\mathrm{nm})^2,\\
s&=\frac{(5\times10^{-4})(46.29\times10^{-9})}{10(8.854\times10^{-12})(0.07756)}=3.37 .
\end{align}
The isolated wall potential is $2(77.56)\operatorname{arsinh}(3.37/2)=201$~mV, and $\gamma=0.569$.

For $d=100$~nm, $h/\lambda=50/46.29=1.08$, and \eqref{width} gives a centre potential of 106~mV, or $u_m=1.365$. The lithium-vacancy density there is $e^{1.365}=3.9$ times bulk. The wall relation gives $\cosh u_s=2.09+3.37^2/2=7.77$, hence $u_s=2.74$, or 212~mV.

\begin{center}
\begin{tabular}{rrrrrr}
$d$ & $h/\lambda$ & centre & wall & centre, fixed & $\langle e^u\rangle$\\
(nm) & & (mV) & (mV) & wall pot. (mV) & \\ \hline
20 & 0.22 & 258 & 284 & 190 & 31.2\\
50 & 0.54 & 175 & 236 & 155 & 12.6\\
100 & 1.08 & 106 & 212 & 102 & 6.42\\
200 & 2.16 & 39.3 & 202 & 39.1 & 3.52\\
400 & 4.32 & 4.69 & 201 & 4.69 & 2.23\\
800 & 8.64 & 0.06 & 201 & 0.06 & 1.61
\end{tabular}
\end{center}

A finite-volume solution of Poisson's equation over the full width, with no symmetry imposed, agrees with the closed-form profile to within 0.02~mV at all six widths. With opposite wall charges at 100~nm, the same method puts the centre at zero, with a field of 0.029~MV/cm.

The fifth column holds the wall at its isolated potential instead of holding its charge. As the width falls, the centre then approaches 201~mV, whereas at fixed charge it has no upper limit. At given width, $u_s$ and $u_m$ rise together with wall charge. A boundary core that loses charge as its potential rises, and matches both cases when isolated, therefore lies between the two columns. The choice matters little at 100~nm and a great deal at 20~nm.

At 100~nm the centre cannot exceed 166~mV for any wall charge. Raising the charge from 0.05 to 2.97~$\mu$C/cm$^2$ moves it from 106 to 165~mV. The higher charge illustrates the mathematical ceiling only: the wall field is then 3.4~MV/cm and 0.7\% of the sites at the wall are vacant, so the dilute assumption fails there.

\subsection{Consequences for conduction}

With uniform mobility and no conduction in the boundary core itself, the lithium-vacancy conductivity along the grain is multiplied by $\langle e^u\rangle$. If each wall had an independent layer, the identity $e^u-1=2e^{u/2}\sinh(u/2)$ would give an excess per wall of
\begin{equation}
\int_0^\infty(e^u-1)\,dy=\lambda\int_0^{u_\infty}e^{u/2}du
=2\lambda(e^{u_\infty/2}-1)=5.29\lambda .
\end{equation}
The factor would then be $1+5.29\lambda/h$. At 800~nm this is 1.61, as in the table. At 20~nm it is 25.5 instead of 31.2, about 18\% below the full result. The total is less sensitive to overlap than the centre density because neutrality fixes most of it.

For fluorine vacancies, \eqref{neutral} gives $\langle e^{-u}\rangle=\langle e^u\rangle-2s\lambda/h$. At 100~nm this is $6.42-6.24=0.18$: their conduction along the grain falls to about a fifth of the bulk value.

\section{How far the model resembles a real grain}

The parameters are round, and the wall charge is a choice, not a measured value. The bulk density is the least typical feature. With $6\times10^{22}$ sites per cm$^3$, a pair energy of 2.4~eV gives $n_0\approx10^{16}$~cm$^{-3}$ at 900~K only if the formation entropy is zero. An enthalpy of 2.34 to 2.68~eV with an entropy near $9.6k$, the range usually quoted for LiF, gives $2\times10^{18}$ to $2\times10^{17}$~cm$^{-3}$ and $\lambda$ of 3 to 10~nm. At the same $\sigma$ the centre of the 20~nm grain then holds only 1.0 to 1.7 times the bulk density, and the offset at 100~nm is below 1~mV. The table describes a crystal with $\lambda=46$~nm and is not a prediction for LiF at 900~K. Purity matters as well. A divalent cation on a lithium site adds a fixed charge $+e$. At density $D$ it moves the bulk potential to $u_b=\operatorname{arsinh}(D/2n_0)$, where the total charge vanishes. The argument of the third section still applies, with $u_b$ in place of zero. For a uniform, immobile impurity at fixed $\sigma$ and $d=100$~nm, the centre lies 91~mV above the new bulk value at 0.1~ppm and 25~mV above it at 1~ppm, compared with 106~mV in the pure crystal. What counts is $D/n_0$: the pure-crystal result fails once $D$ is comparable with $n_0$, which for the model's $n_0$ happens below 1~ppm, a level ordinary material may well exceed. Grains this small would also be expected to coarsen at 900~K, which the model ignores.

Shape is the next large correction. A sphere has three times the surface-to-volume ratio of a slab of the same width. At fixed $\sigma$ its centre is at 172~mV for $d=100$~nm and at 20~mV for 400~nm, where the slab gives 4.7~mV. In the linear region of a sphere of radius $R$, $u=u_m\sinh(r/\lambda)/(r/\lambda)$. Several Debye lengths from the centre this is $u_m(\lambda/2r)e^{r/\lambda}$, while the tail from the curved wall is $4\gamma(R/r)e^{-(R-r)/\lambda}$. Matching the two multiplies \eqref{tail} by $R/\lambda$, apart from a curvature correction to $\gamma$. At 400~nm that factor is 4.3, close to the computed ratio. The correction is not always so small: for weak wall charge the linear solution gives a further factor $1/(1-\lambda/R)$, which is 1.3 at this width.

The mean-field and dilute assumptions hold better. At the bulk defect density the correlation energy is about $0.02\,kT$, and a point-charge estimate, with a binding energy of 0.72~eV, puts bound vacancy pairs at 1\% of the free vacancies of each kind. This figure is sensitive: 0.9~eV would give 11\% and 1.0~eV 40\%, although neutral pairs carry no net charge in Poisson's equation. Both ratios change where the densities depart strongly from bulk; in the 20~nm grain the correlation energy reaches 0.08 to $0.09\,kT$. Because $n_+n_-$ is fixed, the density of bound pairs is fixed too, and at the centre of the 20~nm grain it is about 30\% of the depleted density of free fluorine vacancies. The largest site fraction at 20~nm is $7\times10^{-6}$. Small numbers are a more serious limit. A cube of side 100~nm holds about ten bulk vacancies of each kind, and the wall charges are about 18~nm apart. The potential is therefore an average over time and area, and the 20~nm row indicates a trend more than the state of a particular grain.

\section{What to do about it}

\begin{enumerate}
\item Compare $h$ with $\lambda$ at the temperature of use. With a rough pair formation energy of 2.4~eV, cooling the pure crystal to 800~K lengthens $\lambda$ from 46 to 115~nm. A grain with a nearly bulk centre at one temperature may have none at another.

\item To keep the centre of a flat grain within $\delta$ of bulk, where $\delta$ is small compared with both $kT/e$ and $8\gamma kT/e$, use
\begin{equation}
d\gtrsim2\lambda\ln\frac{8\gamma kT}{e\delta}.
\end{equation}
For 1~mV in the example this is $2(46.29)\ln353=543$~nm, nearly twelve Debye lengths. For a spherical grain, include the factor $R/\lambda$ inside the logarithm, with $R=d/2$, and take the larger root for $d$. For weak wall charge the sphere needs the further factor $1/(1-\lambda/R)$. For a cube, whose six faces each contribute one tail at the centre, the factor tends to 3 as the width grows; in the example it is 2.5 at 400~nm and 2.85 at 645~nm, so using 3 errs on the safe side.

\item If the grain must stay small, shorten $\lambda$. At 100~nm, 900~K and the same $\sigma$ and permittivity, a material with a hundredfold higher $n_0$ would have $\lambda=4.6$~nm and a centre offset of 0.001~mV. In a pure crystal this calls for a lower pair formation free energy, since heating is limited by melting: with 2.4~eV, $n_0$ in LiF rises only about twentyfold between 900~K and the melting point near 1120~K. Doping also shortens $\lambda$, but it changes the bulk defect densities, so the offset must be measured from the doped bulk.

\item In proportion to the offset, reducing the wall charge helps most when $u\ll1$ throughout the grain: halving the charge then halves the offset. In a thin grain the response is only logarithmic, even well below the ceiling. Halving the charge in the example leaves 64\% of the offset at 400~nm, 71\% at 100~nm and 81\% at 20~nm. Near the ceiling, a large reduction in charge changes the centre little.

\item When $h\lesssim\lambda$, do not fit a separate bulk element. Use the full profile, or for a nearly flat one the estimate $\operatorname{arsinh}(s\lambda/h)$, which by \eqref{bound} lies above the centre value. At 20~nm it gives 267~mV against 258~mV; at 100~nm it gives 144~mV against 106~mV and is already poor.
\end{enumerate}

The remaining widths and estimates are listed in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
LiF model layer, rough round parameters
temperature 900 K, relative permittivity 10
bulk vacancy density n0 1.0e+16 cm^-3 of each kind
wall charge per face 0.050 uC/cm2
thermal voltage kT/e 77.56 mV
Debye length 46.29 nm
dimensionless wall charge s 3.3707
isolated wall potential 200.62 mV = 2.5867 kT/e
tail factor tanh(u_iso/4) 0.5694
columns: d nm | h/Debye | centre mV | wall mV | two-tail estimate mV |
 flat estimate mV | centre at fixed wall potential mV | sphere centre mV |
 centre Li-vacancy density/n0 | conduction factor mean(exp u)
  20 | 0.216 | 257.856 | 284.46 | 284.664 | 266.92 | 189.971 | 336.857 | 27.793 | 31.240
  50 | 0.540 | 174.920 | 235.96 | 205.878 | 196.27 | 155.180 | 247.760 | 9.539 | 12.567
 100 | 1.080 | 105.864 | 212.41 | 119.970 | 143.94 | 101.820 | 171.554 | 3.916 | 6.423
 200 | 2.160 | 39.347 | 202.14 | 40.738 | 95.22 | 39.131 | 89.246 | 1.661 | 3.515
 400 | 4.320 | 4.693 | 200.64 | 4.697 | 55.62 | 4.692 | 20.317 | 1.062 | 2.225
 800 | 8.641 | 0.062 | 200.62 | 0.062 | 29.54 | 0.062 | 0.547 | 1.001 | 1.612
width at which centre offset is 1.00 mV: 543.2 nm
width at which centre offset is 10.00 mV: 329.7 nm
width at which centre offset is 77.56 mV: 132.1 nm
centre offset 1e-03 kT/e needs half width 8.4241 Debye lengths
centre offset 1e-06 kT/e needs half width 15.3318 Debye lengths
centre offset 1e-09 kT/e needs half width 22.2396 Debye lengths
increase per factor 1000: 6.9078; ln(1000) 6.9078
100 nm, centre ceiling for unlimited wall charge 166.15 mV
100 nm, centre at wall charge 2.967 uC/cm2: 164.74 mV
100 nm, opposite charges: |centre| 0.0000 mV, |field| 0.0288 MV/cm
100 nm, n0 times 100: Debye 4.63 nm, centre 0.00106 mV
neglected effects
100 nm, 0.1 ppm divalent cations (6.0e+15 cm^-3): centre minus new bulk 90.89 mV
100 nm, 1.0 ppm divalent cations (6.0e+16 cm^-3): centre minus new bulk 25.27 mV
Bjerrum length 1.857 nm; correlation energy/kT 0.0201
associated vacancy pairs / free vacancies, Coulomb estimate 0.0108
largest Li-vacancy site fraction, 20 nm grain 6.53e-06
bulk vacancies of one kind in a 100 nm cube 10.0
mean spacing of wall charges on one face 17.9 nm
field at the wall 0.0565 MV/cm
at 800 K, pair energy 2.4 eV: n0 factor 0.145, Debye length 114.8 nm
\end{verbatim}
